# Why Magnetic Self-Pinching Barely Helps an Unneutralized 100 keV Boron Beam: a program that tests the result

```python
"""
Result under test: in an unneutralized ion beam the magnetic self-force
cancels only the fraction beta^2 = v^2/c^2 of the electric self-repulsion.
For 100 keV boron-11 ions this fraction is about 2e-5.

Symbols: v speed, gamma = 1/sqrt(1-beta^2), R beam radius, I current,
lambda = I/v line charge, K perveance (dimensionless strength of electric
spreading), f fraction of ion charge neutralized by electrons at rest.
SI units are used inside the program unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq
from scipy.special import erfi

q, c = const.e, const.c
eps0, mu0 = const.epsilon_0, const.mu_0


def beta_squared(kinetic_energy, mass):
    gamma_value = 1 + kinetic_energy / (mass * c**2)
    return 1 - 1 / gamma_value**2


# Inputs of the worked example
mass_u = 11.009305                       # neutral boron-11 atom
mass = mass_u * const.atomic_mass - const.m_e
voltage = 100e3
current = 1e-3
radius0 = 10e-3
length = 2.0
pipe_radius = 50e-3

energy = q * voltage
rest_energy = mass * c**2
beta2 = beta_squared(energy, mass)
gamma = 1 + energy / rest_energy
speed = c * np.sqrt(beta2)
line_charge = current / speed
E_edge = line_charge / (2 * np.pi * eps0 * radius0)
B_edge = mu0 * current / (2 * np.pi * radius0)
magnetic_equivalent = speed * B_edge
ratio = magnetic_equivalent / E_edge

# Coulomb and Biot-Savart integrals inside a uniform cylindrical beam.
# Source points use cylindrical coordinates centred on the field point.
r_field = 0.6 * radius0
angles = 2 * np.pi * np.arange(96) / 96
s_nodes, s_weights = np.polynomial.legendre.leggauss(8)
a_nodes, a_weights = np.polynomial.legendre.leggauss(24)
tilt = a_nodes * np.pi / 2
tilt_weights = a_weights * np.pi / 2
geometry_sum = 0.0
for angle in angles:
    reach = (-r_field * np.cos(angle)
             + np.sqrt(radius0**2 - (r_field * np.sin(angle))**2))
    s = 0.5 * reach * (s_nodes + 1)
    ds = 0.5 * reach * s_weights
    z_source = s[:, None] * np.tan(tilt)[None, :]
    dz = s[:, None] / np.cos(tilt)[None, :]**2 * tilt_weights[None, :]
    distance = np.sqrt(s[:, None]**2 + z_source**2)
    kernel = -s[:, None] * np.cos(angle) / distance**3
    geometry_sum += np.sum(kernel * s[:, None] * ds[:, None] * dz)
geometry_sum *= 2 * np.pi / len(angles)
area = np.pi * radius0**2
E_integral = line_charge / area * geometry_sum / (4 * np.pi * eps0)
B_integral = mu0 * current / area * geometry_sum / (4 * np.pi)
assert np.isclose(E_integral, E_edge * r_field / radius0, rtol=1e-8)
assert np.isclose(B_integral, B_edge * r_field / radius0, rtol=1e-8)
assert np.isclose(speed * B_integral / E_integral, beta2, rtol=1e-8)
assert np.isclose(beta2, 2 * energy / rest_energy, rtol=5e-5)
assert 1.5e-5 < beta2 < 2.5e-5

# Retarded fields of an irregular cloud of co-moving ions, in units c=1.
# The magnetic field is built from each ion's retarded direction.
test_beta = 0.6
velocity = np.array([0.0, 0.0, test_beta])
rng = np.random.default_rng(7)
cloud = rng.uniform([-1, -0.5, -2], [1, 0.5, 2], size=(30, 3))
probe = np.array([1.5, 0.4, 0.2])
electric = np.zeros(3)
magnetic = np.zeros(3)
for ion in cloud:
    def light_delay_error(delay):
        return np.linalg.norm(probe - ion + velocity * delay) - delay
    delay = brentq(light_delay_error, 0, 100, xtol=1e-13)
    direction = (probe - ion + velocity * delay) / delay
    field = ((direction - velocity) * (1 - test_beta**2)
             / ((1 - direction @ velocity)**3 * delay**2))
    electric += field
    magnetic += np.cross(direction, field)
magnetic_force = np.cross(velocity, magnetic)
assert np.allclose(magnetic_force[:2], -test_beta**2 * electric[:2],
                   rtol=1e-9, atol=1e-11)


# The same expansion seen in the laboratory and in the ion rest frame.
# Electrons at rest in the laboratory move backwards in the ion frame.
def edge_after(acceleration_strength, duration):
    solution = solve_ivp(
        lambda t, y: [y[1], acceleration_strength / y[0]],
        [0, duration], [1.0, 0.0], method="DOP853",
        rtol=1e-11, atol=1e-13)
    assert solution.success
    return solution.y[0, -1]


test_gamma = 1 / np.sqrt(1 - test_beta**2)
for f in (0.0, 0.3, 0.8):
    lab_strength = (1 - f - test_beta**2) / test_gamma
    ion_line_charge = 1 / test_gamma
    electron_line_charge = -test_gamma * f
    rest_strength = ion_line_charge + electron_line_charge
    lab_edge = edge_after(lab_strength, 2.0)
    rest_edge = edge_after(rest_strength, 2.0 / test_gamma)
    assert np.isclose(lab_edge, rest_edge, rtol=1e-9)
    assert (lab_edge < 1) == (f > 1 - test_beta**2)

# Beam spreading from an initially parallel edge
K = q * current / (2 * np.pi * eps0 * gamma * mass * speed**3)


def final_edge(perveance, emittance=0.0):
    def derivative(z, y):
        repulsion = perveance / (radius0**2 * y[0])
        spread = emittance**2 / (radius0**4 * y[0]**3)
        return [y[1], repulsion + spread]
    solution = solve_ivp(derivative, [0, length], [1.0, 0.0],
                         method="DOP853", rtol=1e-12, atol=1e-14)
    assert solution.success
    return radius0 * solution.y[:, -1]


def analytic_edge(perveance):
    scaled_length = length / (radius0 * np.sqrt(2 / perveance))
    u = brentq(lambda x: np.sqrt(np.pi) / 2 * erfi(x) - scaled_length,
               0, 3, xtol=1e-14)
    return radius0 * np.exp(u**2), u * np.sqrt(2 * perveance), u


R_electric, slope_electric, u_electric = analytic_edge(K)
R_numeric, slope_numeric = final_edge(K)
R_with_magnetism, slope_with_magnetism = final_edge(K * (1 - beta2))
magnetic_shrink = beta2 * length * slope_electric / 2
numeric_shrink = R_numeric - R_with_magnetism
assert np.isclose(R_electric, R_numeric, rtol=1e-9)
assert np.isclose(slope_electric, slope_numeric, rtol=1e-9)
assert np.isclose(magnetic_shrink, numeric_shrink, rtol=1e-3)
assert R_electric < pipe_radius

# Energy at which magnetism would cancel half of the repulsion
half_energy = (np.sqrt(2) - 1) * rest_energy
assert np.isclose(beta_squared(half_energy, mass), 0.5, rtol=1e-12)
electron_beta2 = beta_squared(energy, const.m_e)

# Neglected effects; emittance, gas and Earth inputs are rough values.
# The gas estimate counts electrons only. The slow positive gas ions, left
# out here, cancel most of the electron charge at first, so net
# neutralization builds up later.
emittance = 10e-6                        # edge emittance in m rad
emittance_growth = final_edge(K, emittance)[0] - R_numeric

axis_potential = (line_charge / (4 * np.pi * eps0)
                  * (1 + 2 * np.log(pipe_radius / radius0)))
inside = quad(lambda r: E_edge * r / radius0, 0, radius0)[0]
outside = quad(lambda r: E_edge * radius0 / r, radius0, pipe_radius)[0]
assert np.isclose(axis_potential, inside + outside, rtol=1e-9)
slowed_K = K * (1 - axis_potential / voltage)**(-1.5)
slowing_growth = final_edge(slowed_K)[0] - R_numeric

pressure_torr = 1e-6
gas_temperature = 300.0
cross_section = 1e-19                    # electron production, m^2
gas_density = pressure_torr * const.torr / (const.k * gas_temperature)
transit_time = length / speed
electron_fraction = gas_density * cross_section * length
equal_time = beta2 / (gas_density * cross_section * speed)
gas_shrink = R_numeric - final_edge(K * (1 - electron_fraction))[0]

earth_field = 50e-6
bend_radius = gamma * mass * speed / (q * earth_field)
earth_shift = bend_radius - np.sqrt(bend_radius**2 - length**2)
for other_effect in (emittance_growth, slowing_growth,
                     gas_shrink, earth_shift):
    assert other_effect > magnetic_shrink

print(f"Boron-11 atomic mass: {mass_u:.6f} u")
print(f"Ion kinetic energy: {voltage / 1e3:.0f} keV")
print(f"Ion rest energy: {rest_energy / q / 1e9:.4f} GeV")
print(f"Beam current: {current * 1e3:.1f} mA")
print(f"Initial beam radius: {radius0 * 1e3:.1f} mm")
print(f"Drift length: {length:.1f} m")
print(f"Pipe radius: {pipe_radius * 1e3:.0f} mm")
print(f"Ion speed: {speed:.4e} m/s")
print(f"v/c: {np.sqrt(beta2):.4e} (no unit)")
print(f"v^2/c^2: {beta2:.4e} (no unit)")
print(f"2T/(mc^2): {2 * energy / rest_energy:.4e} (no unit)")
print(f"Line charge: {line_charge * 1e9:.4f} nC/m")
print(f"Electric field at edge: {E_edge / 100:.4f} V/cm")
print(f"Magnetic field at edge: {B_edge * 1e9:.3f} nT")
print(f"v times B at edge: {magnetic_equivalent / 100:.4e} V/cm")
print(f"Magnetic/electric force: {ratio:.4e} (no unit)")
print(f"Half-cancellation energy: {half_energy / q / 1e9:.3f} GeV")
print(f"100 keV electron v^2/c^2: {electron_beta2:.4f} (no unit)")
print(f"Perveance K: {K:.4e} (no unit)")
print(f"Spreading parameter u: {u_electric:.5f} (no unit)")
print(f"Final radius, electric only: {R_electric * 1e3:.3f} mm")
print(f"Radius growth: {(R_electric - radius0) * 1e3:.3f} mm")
print(f"Final edge slope: {slope_electric * 1e3:.3f} mrad")
print(f"Magnetic shrink, formula: {magnetic_shrink * 1e6:.4f} um")
print(f"Magnetic shrink, numeric: {numeric_shrink * 1e6:.4f} um")
print(f"Rough edge emittance: {emittance * 1e6:.0f} mm mrad")
print(f"Emittance growth: {emittance_growth * 1e6:.2f} um")
print(f"Beam axis potential: {axis_potential:.2f} V")
print(f"Growth from slowing: {slowing_growth * 1e6:.2f} um")
print(f"Rough gas pressure: {pressure_torr:.1e} Torr")
print(f"Gas temperature: {gas_temperature:.0f} K")
print(f"Rough cross section: {cross_section * 1e4:.1e} cm^2")
print(f"Gas density: {gas_density / 1e6:.3e} cm^-3")
print(f"Transit time: {transit_time * 1e6:.3f} us")
print(f"Electrons made per transit, per beam ion: {electron_fraction:.3e} (no unit)")
print(f"Time to make v^2/c^2 electrons per beam ion: {equal_time * 1e9:.2f} ns")
print(f"Shrink from one transit of electrons, gas ions ignored: {gas_shrink * 1e6:.2f} um")
print(f"Rough Earth field: {earth_field * 1e6:.0f} uT")
print(f"Earth-field sideways shift: {earth_shift * 1e3:.3f} mm")
print(f"Final slope squared: {slope_electric**2:.3e} (no unit)")
print("all good")
```

Printed output:

```
Boron-11 atomic mass: 11.009305 u
Ion kinetic energy: 100 keV
Ion rest energy: 10.2546 GeV
Beam current: 1.0 mA
Initial beam radius: 10.0 mm
Drift length: 2.0 m
Pipe radius: 50 mm
Ion speed: 1.3240e+06 m/s
v/c: 4.4162e-03 (no unit)
v^2/c^2: 1.9503e-05 (no unit)
2T/(mc^2): 1.9503e-05 (no unit)
Line charge: 0.7553 nC/m
Electric field at edge: 13.5768 V/cm
Magnetic field at edge: 20.000 nT
v times B at edge: 2.6479e-04 V/cm
Magnetic/electric force: 1.9503e-05 (no unit)
Half-cancellation energy: 4.248 GeV
100 keV electron v^2/c^2: 0.3005 (no unit)
Perveance K: 6.7884e-05 (no unit)
Spreading parameter u: 0.87716 (no unit)
Final radius, electric only: 21.585 mm
Radius growth: 11.585 mm
Final edge slope: 10.221 mrad
Magnetic shrink, formula: 0.1993 um
Magnetic shrink, numeric: 0.1993 um
Rough edge emittance: 10 mm mrad
Emittance growth: 115.23 um
Beam axis potential: 28.64 V
Growth from slowing: 4.39 um
Rough gas pressure: 1.0e-06 Torr
Gas temperature: 300 K
Rough cross section: 1.0e-15 cm^2
Gas density: 3.219e+10 cm^-3
Transit time: 1.511 us
Electrons made per transit, per beam ion: 6.438e-03 (no unit)
Time to make v^2/c^2 electrons per beam ion: 4.58 ns
Shrink from one transit of electrons, gas ions ignored: 65.84 um
Rough Earth field: 50 uT
Earth-field sideways shift: 0.662 mm
Final slope squared: 1.045e-04 (no unit)
all good
```
